\section*{Single-mode nonradiative capture from static linear electron–phonon coupling, part 2}

A defect captures a free carrier while the lattice moves along one mass-weighted coordinate $Q$, in $\mathrm{amu}^{1/2}$\,\AA, with kinetic energy $\dot Q^2/2$. The potential is $V_i=\tfrac12\Omega^2Q^2$ before capture and $V_f=\tfrac12\Omega^2(Q-D)^2-\Delta E$ after it. Their levels $|m\rangle$ and $|\tilde n\rangle$, with wavefunctions $\chi_{im}$ and $\chi_{fn}$, have energies $E_{im}=(m+\tfrac12)\hbar\Omega_i$ and $E_{fn}=(n+\tfrac12)\hbar\Omega_f-\Delta E$. Unless stated otherwise, $\Omega_i=\Omega_f=\Omega$.

The wells have lowering operators $a$ and $b=a-\alpha$, where $\alpha^2=S=\Omega D^2/(2\hbar)$ is the Huang--Rhys factor. With $p=\Delta E/(\hbar\Omega)$, the curves cross at $Q_c=D(S-p)/(2S)$. For a cold lattice, $c_n=\langle\tilde n|0\rangle$ is given by
\begin{equation}
c_n=e^{-S/2}\frac{(-\alpha)^n}{\sqrt{n!}},\qquad
|c_n|^2=e^{-S}\frac{S^n}{n!}.
\label{poisson}
\end{equation}

The electronic states are frozen at the reference geometry $Q_0=0$, where their coupling vanishes. The Condon-type step keeps its derivative $W$ constant, so the coupling is $WQ$. The band state is normalized in the volume $V$. For thermal weights $w_m$ and $g$ equivalent final geometries, the golden rule gives the capture coefficient $C$, the rate per empty defect divided by the carrier density:
\begin{equation}
C=\frac{2\pi}{\hbar}\,g\,V|W|^2
\sum_mw_m\sum_n|\langle\chi_{im}|Q|\chi_{fn}\rangle|^2
\delta(E_{im}-E_{fn}).
\label{general}
\end{equation}
The delta function stands for a narrow normalized line. For equal frequencies,
\begin{equation}
\langle m|Q|\tilde n\rangle
=\frac{D[S-(n-m)]}{2S}\langle m|\tilde n\rangle .
\label{identity}
\end{equation}
Energy conservation sets $n-m=p$, and the prefactor becomes $Q_c$.

The numerical output at the end also lists two earlier checks. The ``well model'' is an electron in a spherical well inside a sphere of radius $R$, with $W$ found directly from the derivative of the electronic Hamiltonian and from the orbital derivative. Its bound level is listed as found on a radial grid of spacing 0.2 \AA, which puts it about 4.5 meV below the converged value. The ``decay'' lines compare diagonalization with the golden rule for damped final levels, on resonance and $0.3\,\hbar\Omega$ away.

\subsection{Thermal overlaps}

It remains to find the thermal strength of transitions that raise the vibrational quantum number by $p$,
\[
G_p=\sum_mw_m|\langle m|\widetilde{m+p}\rangle|^2 .
\]
For negative $p$, the terms with $m+p<0$ are absent. Form the generating function
\begin{equation}
F(\theta)=\sum_{mn}w_m|\langle m|\tilde n\rangle|^2e^{-i(n-m)\theta}
=\left\langle e^{i\theta a^\dagger a}e^{-i\theta b^\dagger b}\right\rangle,
\label{genfun}
\end{equation}
where the brackets denote the thermal average in the initial well. Define $\mathcal D(\mu)=e^{\mu a^\dagger-\mu^*a}$. Since $\mathcal D(\alpha)a\mathcal D^\dagger(\alpha)=a-\alpha=b$ for real $\alpha=\sqrt S$, we have
$e^{-i\theta b^\dagger b}=\mathcal D(\alpha)e^{-i\theta a^\dagger a}\mathcal D(-\alpha)$. Moving the free evolution through the first displacement changes $\alpha$ into $\alpha e^{i\theta}$:
\[
F(\theta)=\langle\mathcal D(\alpha e^{i\theta})\mathcal D(-\alpha)\rangle .
\]
The commutator of the two exponents is a number. The product is therefore one displacement with a phase,
\[
\mathcal D(\alpha e^{i\theta})\mathcal D(-\alpha)
=e^{-iS\sin\theta}\mathcal D(\mu),\qquad
\mu=\alpha(e^{i\theta}-1),
\]
and $|\mu|^2=2S(1-\cos\theta)$.

For the thermal average, put the lowering operators on the right: $\mathcal D(\mu)=e^{-|\mu|^2/2}e^{\mu a^\dagger}e^{-\mu^*a}$. Terms with equal powers of $a^\dagger$ and $a$ survive. With $x=e^{-\hbar\Omega/kT}$, $w_m=(1-x)x^m$ and $N=x/(1-x)$,
\[
\langle a^{\dagger k}a^k\rangle
=(1-x)\sum_{m\ge k}\frac{m!}{(m-k)!}x^m
=(1-x)\frac{k!\,x^k}{(1-x)^{k+1}}=k!\,N^k .
\]
It follows that
\[
\langle\mathcal D(\mu)\rangle
=e^{-|\mu|^2/2}\sum_k\frac{(-|\mu|^2N)^k}{k!}
=e^{-|\mu|^2(N+1/2)},
\]
and
\begin{equation}
F(\theta)=\exp[-S(2N+1)(1-\cos\theta)-iS\sin\theta].
\label{F}
\end{equation}

The oscillating part of the exponent is $S(N+1)e^{-i\theta}+SNe^{i\theta}$. Compare it with the Bessel generating function $e^{z(t+1/t)/2}=\sum_pI_p(z)t^p$, taking $t=\sqrt{(N+1)/N}\,e^{-i\theta}$ and $z=2S\sqrt{N(N+1)}$. The coefficient of $e^{-ip\theta}$ is
\begin{equation}
G_p=e^{-S(2N+1)}\left(\frac{N+1}{N}\right)^{p/2}
I_p\!\left(2S\sqrt{N(N+1)}\right).
\label{G}
\end{equation}
As $N\to0$, $I_p(z)\to(z/2)^p/p!$ and the powers of $N$ cancel. This restores $e^{-S}S^p/p!$ from Eq.~(\ref{poisson}).

\subsection{Smoothing the comb}

The allowed energies $E_{im}-E_{fn}$ form a comb of spacing $\hbar\Omega$. Averaged over one spacing, its density is $1/(\hbar\Omega)$. Using this density and Eq.~(\ref{identity}) in Eq.~(\ref{general}) gives
\begin{equation}
C=\frac{2\pi}{\hbar}\,gV|W|^2\,Q_c^2\,\frac{G_p}{\hbar\Omega}.
\label{final}
\end{equation}
Other modes can supply the smoothing, but the one-mode Hamiltonian does not. The spread of carrier energies helps only in part when $kT$ is smaller than $\hbar\Omega$, as in the example below at 300 K. Equation~(\ref{final}) therefore contains an added assumption. For non-integer $p$, the Bessel function of real order provides a smooth interpolation.

The formula vanishes when $S=p$, because the curves then cross at $Q=0$, where the frozen coupling is zero. This should not be read as absence of capture. The zero holds only exactly on shell. With lines of standard deviation $\sigma$ not much narrower than the comb spacing, Eq.~(\ref{identity}) replaces $Q_c^2$ in Eq.~(\ref{final}) by about $D^2\sigma^2/(2S\hbar\Omega)^2$, which is small but finite. There is also a deeper difficulty. The defect level has then reached the band edge at the reference geometry, and the separation of states needed to define $W$ has failed.

\subsection{The high-temperature limit}

Invert the Fourier series, $G_p=(2\pi)^{-1}\int_{-\pi}^{\pi}F(\theta)e^{ip\theta}d\theta$. At fixed $S$ and $p$, a high temperature makes $S(2N+1)$ large, and small $\theta$ dominates. A large $S$ alone is not enough when $p$ lies far from $S$. To second order in $\theta$, the exponent is $-S(2N+1)\theta^2/2+i(p-S)\theta$, and the Gaussian integral gives
\[
G_p\simeq\frac{1}{\sqrt{2\pi S(2N+1)}}
\exp\left[-\frac{(p-S)^2}{2S(2N+1)}\right].
\]
At high temperature $2N+1\to2kT/(\hbar\Omega)$. With the relaxation energy $\Lambda=S\hbar\Omega$,
\begin{equation}
\frac{G_p}{\hbar\Omega}\to\frac{1}{\sqrt{4\pi\Lambda kT}}
\exp\left[-\frac{(\Delta E-\Lambda)^2}{4\Lambda kT}\right].
\label{marcus}
\end{equation}
The exponent contains the energy of the crossing above the initial minimum, $\tfrac12\Omega^2Q_c^2=(\Delta E-\Lambda)^2/(4\Lambda)$. For the parameters below, Eqs.~(\ref{final}) and (\ref{marcus}) agree within 1\% at 3000 K, a temperature used here purely as a mathematical limit.

\subsection{Hole capture by a deep acceptor}

The inputs are rough round values in the regime of a negatively charged carbon acceptor on a nitrogen site in GaN: $\hbar\Omega=40$ meV, $D=1.6$ $\mathrm{amu}^{1/2}$\,\AA, $\Delta E=1.0$ eV, $W=0.04$ eV/($\mathrm{amu}^{1/2}$\,\AA) in a cell of 1000 \AA$^3$, and $g=1$. They are not calculated for that defect.

With $\hbar^2/(\mathrm{amu}\,\text{\AA}^2)=4.180$ meV,
\[
S=\frac{40\times1.6^2}{2\times4.180}=12.25,\qquad p=25,\qquad
Q_c=\frac{1.6(12.25-25)}{2\times12.25}
=-0.833\ \mathrm{amu}^{1/2}\text{\AA}.
\]
The relaxation energy is 0.490 eV, and the classical barrier is $(1.0-0.490)^2/(4\times0.490)=0.133$ eV. At 300 K, $N=0.270$ and $G_p=1.76\times10^{-3}$. The thermal sum of squared $Q$ elements is $Q_c^2G_p=1.221\times10^{-3}$ amu\,\AA$^2$; a direct sum over oscillator functions on a grid gives the same value. With $V|W|^2=1.600$ eV$^2$\,\AA/amu,
\[
C=\frac{2\pi}{\hbar}\,
\frac{1.600\times1.221\times10^{-3}}{0.040}\ \text{eV\,\AA}^3
=4.7\times10^{-10}\ \text{cm}^3/\text{s}.
\]
For a hole with the free-electron mass, the root-mean-square thermal speed $v$ is $1.17\times10^7$ cm/s, and the cross-section $C/v$ is $4.0\times10^{-17}$ cm$^2$. With $10^{16}$ cm$^{-3}$ defects ready to capture, the hole lifetime is about 0.21 $\mu$s.

From 200 to 500 K, $C$ rises from $2.4\times10^{-10}$ to $1.2\times10^{-9}$ cm$^3$/s. Replacing the quantum line factor by Eq.~(\ref{marcus}) underestimates $C$ by a factor of 3.0 at 300 K and 16 at 200 K. The apparent activation energy, $-d\ln C/d(1/kT)$, is 48 meV at 300 K. The classical formula would give the barrier minus $kT/2$, about 120 meV, the subtraction coming from its $T^{-1/2}$ prefactor. The difference comes from quantum vibrations, which let the nuclei pass below the classical crossing.

\subsection{How firm is the number?}

\emph{Vibrational model.} Gaussian lines of standard deviation 20 and 30 meV change $C$ by about 3\% relative to Eq.~(\ref{final}). A width of 10 meV raises it by 60\%: here $p$ is an integer, and the peak of a narrow line exceeds the smoothed density by the factor $40/(10\sqrt{2\pi})=1.60$.

Unequal frequencies matter far more. Lower the final phonon energy to 36 meV while holding $D$, $\Delta E$, $W$ and the initial phonon fixed. With 20 meV lines in both cases, $C$ falls to 0.036 of its equal-frequency value. The ratio depends somewhat on the width, from 0.027 for 10 meV lines to 0.045 for 40 meV lines. The crossing shows the direction of the change. For $y=Q/D$, the curves meet when
\[
0.490y^2=0.490(0.9)^2(y-1)^2-1.0 .
\]
The nearer root is $y=-0.84$, at an energy of 0.35 eV instead of 0.133 eV. A 10\% change of one frequency has raised the barrier by more than a factor of two. The barrier does not give the size of the drop. The Boltzmann factor of its increase, from 0.133 to 0.35 eV, is about $2\times10^{-4}$ at 300 K, and a classical crossing rate would fall to about $10^{-3}$. The quantum rate falls much less, because most capture starts from levels below the crossing.

\emph{Coupling.} To probe the Condon-type step, replace $WQ$ by $WQ(1+\eta Q)$ with $\eta=0.1$ $(\mathrm{amu}^{1/2}\text{\AA})^{-1}$. The rate is multiplied by 0.850. Evaluating the coupling at the crossing would give $(1+\eta Q_c)^2=0.840$. The crossing rule is close here but is no longer an identity, because $\langle m|Q^2|\tilde n\rangle$ is not $Q_c^2\langle m|\tilde n\rangle$.

A constant coupling $WD$ would overestimate $C$ by $(D/Q_c)^2=3.7$. Moving the reference geometry to the final minimum while keeping the same $W$ would multiply $C$ by $[(Q_c-D)/Q_c]^2=8.5$. A real calculation would also obtain a different $W$ there, so this factor measures sensitivity and is not a correction.

\emph{Carrier energy.} A hole of kinetic energy $E$ releases $\Delta E+E$. Since $\Delta E>\Lambda$, this moves the crossing to higher energy. With $W$ held fixed, a Maxwell average multiplies $C$ by 0.69.

\emph{Coulomb attraction.} The value of $W$ above assumes an unperturbed band amplitude far from the defect, but a negative acceptor attracts holes. Let the hole mass be $m$, the potential energy $-e^2/(\epsilon r)$ in Gaussian units, and $a=\epsilon\hbar^2/(me^2)$. The $s$-wave $u=r\psi$ obeys $u''+(k^2+2/ar)u=0$. Its regular solution with $u'(0)=1$ is
\[
u=re^{ikr}M(1-i\nu,2,-2ikr),\qquad \nu=\frac1{ka},
\]
with $M$ the confluent hypergeometric function. The large-argument form of $M$ gives $u$ the asymptotic amplitude $e^{-\pi\nu/2}/(k|\Gamma(1+i\nu)|)$; a free wave has $1/k$. At equal incoming amplitude the density at the defect is therefore enhanced by
\[
s=e^{\pi\nu}|\Gamma(1+i\nu)|^2=\frac{2\pi\nu}{1-e^{-2\pi\nu}},
\]
where $|\Gamma(1+i\nu)|^2=\pi\nu/\sinh\pi\nu$ was used. Here $\nu=\sqrt{E_R/E}$ and $E_R=me^4/(2\epsilon^2\hbar^2)$. For $E_R\gg kT$ the exponential can be dropped. The Maxwell average of $E^{-1/2}$ is $2/\sqrt{\pi kT}$, so $\langle s\rangle\simeq4\sqrt{\pi E_R/kT}$.

For the free-electron mass and $\epsilon=9$, $E_R=168$ meV and $\langle s\rangle=18$ at 300 K. Multiplication gives $C=8.4\times10^{-9}$ cm$^3$/s, with the carrier-energy reduction above left out. The two factors do not simply multiply: the attraction favours slow holes, and in a joint average the reduction is about 0.78 instead of 0.69. This treats the defect as a point and the crystal as a continuum with one mass and one dielectric constant, which is marginal when $a$ is only one or two lattice constants. Near the centre the attracted wave falls as $1-r/a$, with $a=4.8$ \AA{} here, so a compact s-like coupling of one sign and finite size feels a smaller enhancement. A coupling that selects a higher partial wave needs its own factor, which can be larger. Halving the mass lowers the factor to 13.

\emph{Weak coupling.} Once the defect level enters the band, it has an electronic width. At depth $kT$,
\[
\Gamma=2\pi V|WQ_c|^2\rho(kT),\qquad
\rho(E)=\frac{1}{4\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt E ,
\]
with $\rho$ the density of states per volume and spin. This gives $\Gamma=3.8$ meV. The level moves relative to the band at the rate $\Omega^2D\sqrt{kT}$ for a thermal mass-weighted velocity $\sqrt{kT}$, so at constant speed it would cover a depth $kT$ in the time $\tau=kT/(\Omega^2D\sqrt{kT})$. The lattice forces slow the motion and turn it back, so $\Gamma\tau/\hbar=0.016$ gives only the order of magnitude of the transfer chance per passage. Lowest-order theory is then reasonable. Multiplying by the thermally averaged attraction factor of a point-like defect raises this rough estimate to about 0.3, where corrections to the golden rule need not be small.

\subsection{The example beside a real acceptor}

Carbon on the nitrogen site in GaN is a deep acceptor with a level very roughly 1 eV above the valence band, which is the reason for the chosen $\Delta E$. The phonon energy and displacement are of the size expected for a strongly relaxing defect in a nitride, and the single isotropic hole mass is a crude stand-in for several anisotropic valence bands. Two of the assumptions tested above change $C$ strongly. Neglecting the attraction between hole and acceptor lowers $C$ by a factor of about 18 for s-wave capture at a point-like defect; the size of the orbital and the symmetry of the coupling can change this factor greatly. If the final phonon energy is really 36 meV, assuming equal frequencies of 40 meV overestimates $C$ by a factor of about 28 with 20 meV lines. The value $4.7\times10^{-10}$ cm$^3$/s is therefore a result for the stated parameters and no prediction for GaN devices. A prediction would need both fitted potentials, the orbital coupling, the number $g$ of equivalent geometries and the attraction factor for the actual defect. The numerical output lists the main values used here.

\section*{Calculated quantities}
\begin{verbatim}
phonon energy: 40.0 meV
shift D: 1.60 amu^0.5 A
released energy dE: 1.00 eV; p = 25
W: 0.040 eV/(amu^0.5 A); V: 1000 A^3; g = 1
hole mass: 1.0 m; dielectric constant: 9.0
hbar^2/(amu A^2): 4.1802 meV
Huang-Rhys factor S: 12.248
relaxation energy: 0.4899 eV
crossing Qc: -0.8329 amu^0.5 A
classical barrier: 0.1328 eV
kT at 300 K: 25.85 meV; Bose number: 0.2704
V W^2: 1.600 eV^2 A/amu
coupling at crossing |W Qc|: 33.31 meV
thermal sum of Q^2 elements, grid: 1.22088e-03 amu A^2
same, Qc^2 G_p: 1.22088e-03 amu A^2
T=200 K: G_p=9.004e-04, C=2.385e-10, classical=1.469e-11 cm^3/s
T=300 K: G_p=1.760e-03, C=4.662e-10, classical=1.563e-10 cm^3/s
T=400 K: G_p=3.042e-03, C=8.056e-10, classical=4.887e-10 cm^3/s
T=500 K: G_p=4.588e-03, C=1.215e-09, classical=9.443e-10 cm^3/s
quantum/classical C at 300 K: 2.983
apparent activation energy at 300 K: 48.1 meV
thermal speed at 300 K: 1.168e+07 cm/s
cross-section at 300 K: 3.991e-17 cm^2
capture time, 1e+16 cm^-3 defects: 214.51 ns
well model bound level: -0.8156 eV
well model W, direct: 4.25621e-03 eV/(amu^0.5 A)
well model W, orbital: 4.25621e-03 eV/(amu^0.5 A)
well model V W^2, R=200 A: 10.979 eV^2 A/amu
well model V W^2, R=400 A: 10.706 eV^2 A/amu
decay, resonant: eigenvalue 7.0785e-07, golden rule 7.0784e-07 Omega
decay, detuned 0.3: eigenvalue 6.2765e-09, golden rule 6.2766e-09 Omega
Ratios of C at 300 K to the model value:
  Gaussian width 10 meV: 1.597
  Gaussian width 20 meV: 1.027
  Gaussian width 30 meV: 1.033
  final phonon 36 meV (both widths 20 meV): 0.036
  carrier kinetic energy: 0.690
  W -> W(1+eta Q), eta=0.1 /(amu^0.5 A): 0.8496
  same, coupling taken at crossing: 0.8404
  coupling W D in place of W Qc: 3.690
  Q0 at final minimum, same W: 8.533
  Coulomb attraction, mass 1.0: 18.07
  Coulomb attraction, mass 0.5: 12.78
effective Rydberg: 168.0 meV
attraction factor, closed form: 18.07
C with attraction factor: 8.425e-09 cm^3/s
level width at kT in band: 3.819 meV
transfer chance per passage: 0.0155
same with attraction factor: 0.280
\end{verbatim}
